How an air gap lowers the capacitance between two conductors

**Q.** You want to open an air gap in the insulator between two metal lines and find how much capacitance it saves. The field rearranges itself when the gap is made. Surely you must solve both problems and subtract?

**A.** To get a number, in general yes. But the difference can be written as an integral over the gap alone, and that shows where the saving comes from and how far one field map can be trusted. Let me fix the setting. Two conductors carry charges +Q and −Q and differ in potential by V, so C = Q/V. The insulator is linear, lossless and static, with a scalar permittivity ε that may vary from place to place. It holds no free charge, inside or on its surfaces. In a region G the relative permittivity is k > 1, and we replace it by 1, treating air as vacuum. The metal and the rest of the insulator are left alone. I use SI units, with subscript 0 for the old state and 1 for the new one; ε₀ keeps its usual meaning, the permittivity of vacuum. In each state

E = −∇φ,  D = εE,  div D = 0.

**Q.** The usual start is the stored energy, CV²/2. Subtracting two energies gives you the squares of two different fields over all space, not an integral over the gap.

**A.** That is why I use a mixed quantity, the old D with the new E. By the product rule,

div(φ₁D₀) = ∇φ₁·D₀ + φ₁ div D₀ = −E₁·D₀.

Integrate this over the insulator. The left side becomes a surface integral of φ₁D₀·n, with n pointing out of the insulator and hence into the metal. The charge density on the metal is the component of D pointing out of the metal, σ₀ = −D₀·n. Since φ₁ is constant on each conductor, conductor i contributes −φ₁⁽ⁱ⁾Q₀⁽ⁱ⁾. Both sides carry a minus sign, which cancels:

∫ D₀·E₁ dv = Σᵢ φ₁⁽ⁱ⁾ Q₀⁽ⁱ⁾.

**Q.** You applied the divergence theorem across the walls of the gap, where ε jumps.

**A.** Apply it in each uniform piece separately. Two pieces that share a wall give surface terms with opposite normals. There φ₁ is continuous, and so is the normal component of D₀, because the wall carries no free charge. The two terms cancel.

**Q.** And the outer boundary?

**A.** Let the permittivity be uniform far away. For a neutral pair in three dimensions D₀ then falls at least as 1/r³ while the area grows as r², so the term vanishes even if φ₁ tends to a constant. In two dimensions, per unit length, D₀ falls at least as 1/r² and the perimeter grows as r, with the same outcome. If the region is closed by a surface that no flux crosses, D₀·n is zero there.

**Q.** The sum contains potentials, whose zero is arbitrary.

**A.** Neutrality removes that freedom. Let the conductors have new potentials a and a − V₁. Then

Σᵢ φ₁⁽ⁱ⁾Q₀⁽ⁱ⁾ = aQ₀ + (a − V₁)(−Q₀) = Q₀V₁.

A further conductor that floats with no net charge adds its potential times zero. One that is held at a set potential and collects charge would add a term, and a single C would no longer describe the system.

**Q.** So you have one identity. Where does the capacitance difference come from?

**A.** From exchanging the roles of the two states. The same argument applied to φ₀D₁ gives the second line below:

∫ D₀·E₁ dv = Q₀V₁ = C₀V₀V₁,

∫ D₁·E₀ dv = Q₁V₀ = C₁V₀V₁.

Put D₀ = ε_old E₀ and D₁ = ε_new E₁, and subtract:

∫ (ε_old − ε_new) E₀·E₁ dv = (C₀ − C₁)V₀V₁.

Outside G the bracket is zero. Inside G it is ε₀k − ε₀ = ε₀(k − 1). If both states are held at the same voltage, V₀ = V₁ = V, then

C₀ − C₁ = [ε₀(k − 1)/V²] ∫_G E₀·E₁ dv.

Nothing was expanded in powers of k − 1 or of the size of G, so the law holds for a gap of any size and shape under the stated conditions.

**Q.** What if the charge is held fixed instead?

**A.** Then V₀ = Q/C₀ and V₁ = Q/C₁, and the right side of the general identity becomes

(C₀ − C₁)Q²/(C₀C₁) = Q²(1/C₁ − 1/C₀).

At equal charge the law therefore reads

1/C₁ − 1/C₀ = [ε₀(k − 1)/Q²] ∫_G E₀·E₁ dv.

A coaxial capacitor shows it. Take radii 1, 2 and 4, k = 2.7, and empty the layer from 1 to 2. With ε₀ = 1 and unit charge per length, the fields in that layer are 1/(2πkr) and 1/(2πr), so the right side is

(k − 1) ∫₁² [1/(2πkr)][1/(2πr)] 2πr dr = (k − 1) ln 2/(2πk) = 0.06946.

The capacitances found by adding the layers in series are 12.237 and 6.615, and their reciprocals differ by the same 0.06946.

**Q.** A product of two different fields could be negative. How do you know that the capacitance falls?

**A.** Return to equal voltages and let δE = E₁ − E₀. Its potential has no difference between the conductors, so the mixed identity gives

∫ D₁·δE dv = Q₁(V − V) = 0.

Now write E₀ = E₁ − δE, square it, and weight it with ε_new. The cross term is −2∫D₁·δE dv, which is zero:

∫ ε_new E₀² dv = ∫ ε_new E₁² dv + ∫ ε_new δE² dv.

The first term on the right is ∫D₁·E₁ dv = C₁V². On the left, ε_new equals ε_old except in G, where it is smaller by ε₀(k − 1), so the left side is C₀V² − ε₀(k − 1)∫_G E₀² dv. Rearranging,

(C₀ − C₁)V² = ε₀(k − 1) ∫_G E₀² dv + ∫ ε_new δE² dv.

Neither term on the right can be negative. The capacitance falls unless the old field vanishes everywhere in G.

**Q.** Then the old field map alone gives a guaranteed saving?

**A.** Yes, as a lower bound at fixed voltage. The new field gives an upper bound. Since ∫D₀·δE dv is also zero, write E₁ = E₀ + δE and weight its square with ε_old:

∫ ε_old E₁² dv = C₀V² + ∫ ε_old δE² dv.

The left side is C₁V² + ε₀(k − 1)∫_G E₁² dv, so

(C₀ − C₁)V² = ε₀(k − 1) ∫_G E₁² dv − ∫ ε_old δE² dv.

**Q.** For a small change of permittivity I would have used the square of one field. Is that wrong?

**A.** It is the limit of this law. Let the region have relative permittivity κ and field E_κ, and lower it from κ + dκ to κ. The contrast is then dκ instead of k − 1. As dκ → 0 the two fields merge, and

dC/dκ = (ε₀/V²) ∫_G E_κ² dv.

For a finite change you must follow the field as κ runs from 1 to k and integrate. The dot product of the two end fields gives the same total without the intermediate states.

**Q.** Show me cases where I can see the dot product at work.

**A.** Take parallel plates a distance s apart and neglect the fringe. First cut a slot that runs from plate to plate, with walls parallel to the field. The field V/s satisfies all conditions before and after, so E₁ = E₀ and both bounds coincide with the result.

Next insert an air layer of thickness g parallel to the plates. The old field is V/s. In the new state D is continuous, so the remaining solid has field E₁/k, and the voltage is

V = E₁g + (E₁/k)(s − g) = E₁L,  L = g + (s − g)/k.

Per plate area the law gives

C₀ − C₁ = [ε₀(k − 1)/V²] g (V/s)(V/L) = ε₀(k − 1)g/(sL).

Directly, C₀ = ε₀k/s and C₁ = ε₀/L, so the difference is ε₀(kL − s)/(sL). Since kL = kg + s − g, the numerator is ε₀(k − 1)g, in agreement.

**Q.** In both cases the fields are parallel and uniform in the gap. What about a gap that bends the field?

**A.** Take a long round hole of radius a across a uniform field E₀. Try a uniform field E₁ inside, so φ = −E₁r cos θ there, and φ = −E₀r cos θ + (B/r) cos θ outside. Continuity of φ at r = a gives B = a²(E₀ − E₁). The radial D outside is ε₀k(E₀ + B/a²) cos θ, and inside it is ε₀E₁ cos θ. Equating them,

k(2E₀ − E₁) = E₁, so E₁ = [2k/(k + 1)]E₀.

For k = 2.7 the factor is 1.4595. The old field alone would miss that factor. In a square cell between plates, with no flux through the side walls, a hole of radius 0.05 times the cell side gives a ratio of 1.4542 between the actual drop and the old-field estimate, close to the small-hole limit.

With radius 0.3 the new field in the hole is no longer uniform. The drop of C/ε₀ per length, computed from the flux reaching the plate, is 0.62108. The integral of E₀·E₁ over the hole at unit voltage, times k − 1, gives 0.62108 as well. This tests the law where the hole is not small.

**Q.** Now a structure that an engineer would recognise.

**A.** Take two interleaved combs of long metal lines, one comb at 0.7 V and the other at zero, so that neighbouring lines always differ by 0.7 V. Each line is 20 nm wide and 40 nm high, and the spacing is 20 nm. The insulator has k = 2.7, and a continuous cap layer 10 nm thick with k = 5 covers both the lines and the spacings between them. In the middle of each spacing we open a gap 12 nm wide and 40 nm high. Reflection in the central plane of a line leaves the structure and its potentials unchanged, so no flux crosses that plane. It is enough to solve the strip between two line centres. The capacitances below are per spacing and per length of line.

The numerical solution on 0.5 nm cells gives C₀ = 80.9 aF/µm and C₁ = 58.2 aF/µm. The integral of E₀·E₁ over the cross-section of the gap is 0.7397 V² on this mesh, and 0.7394 V² once the cells at the corners are refined; in two dimensions an area integral of field squared has this unit. With ε₀ = 8.854 aF/µm,

C₀ − C₁ = 8.854 × 1.7 × 0.7397/0.7² = 22.7 aF/µm,

which is 22.7 pF/m, or 28% of C₀. The charges on the lines give the same difference.

**Q.** That agreement may only say that both numbers share one mesh.

**A.** You are right to separate the two questions. The discretized equations have the same symmetry as the continuous ones and obey their own version of the law, so the agreement checks signs and factors, not the mesh. Halving the cell size to 0.25 nm lowers C₁ by 0.08% and changes the drop by 0.02%. With ever finer cells C₀ and C₁ both settle about 0.1 aF/µm below the values quoted above, so their last digit is not exact, while the drop stays at 22.7 aF/µm. On 1 nm cells, moving the outer boundary from 60 nm to 100 nm beyond the structure changes C₁ by 0.004%.

**Q.** How good are the one-field estimates here?

**A.** The old field alone gives 17.2 aF/µm, 24% below the actual drop. The new field alone gives 30.2 aF/µm, 33% above it. The remainders derived earlier close both differences: on the 0.5 nm cells, 17.17 + 5.55 = 22.72 and 30.20 − 7.48 = 22.72 aF/µm. Finer cells shift these figures by up to 0.01 aF/µm.

**Q.** Would your layer formula have been enough?

**A.** Nearly. It has L = 12 + 8/2.7 = 14.96 nm and gives

8.854 × 1.7 × (12 × 40)/(20 × 14.96) = 24.1 aF/µm,

which is 6% too high. Its fields are 0.350 and 0.468 MV/cm, while the computed mean horizontal fields in the gap are 0.340 and 0.448 MV/cm. The product of the computed means is 7% below that of the layer formula, whereas the actual drop is 6% below the layer estimate. The lower means therefore explain the sign of the error and slightly more than its size. The variation of the fields over the gap and their vertical components together give back the remaining 1%.

**Q.** If D is continuous at the gap wall, the solid beside it should have a field of 0.448/2.7 = 0.166 MV/cm. Is that what you find?

**A.** No, the mean there is 0.202 MV/cm. Continuity holds point by point at the wall, but these are averages over whole blocks. In units of ε₀, the mean horizontal D is 2.7 × 0.202 = 0.545 MV/cm in the side walls and 0.448 MV/cm in the gap. There is no free charge between them, so by Gauss's law the difference must pass through the upper and lower ends of the blocks. Part of the flux goes round the gap. The voltage still adds up: 12 nm × 0.0448 V/nm + 8 nm × 0.0202 V/nm = 0.70 V.

**Q.** Real gaps are not clean rectangles. How does this compare with a real chip?

**A.** The dimensions and permittivities are rough values typical of fine copper wiring with a porous or carbon-doped oxide. Real gaps are often closed by a deposited film that pinches off at the top, which leaves a tapered shape and a lining on the walls. Etching can also damage the low-k material and raise its permittivity. If a 2 nm skin on the sides and bottom of the gap has k = 4, C₁ rises by 3.4%, or about 1.9 aF/µm, and the saving shrinks from 22.7 to about 20.8 aF/µm. A gap 10 nm wide instead of 12 nm raises C₁ by 4.1% and leaves a saving of about 20.3 aF/µm. In both comparisons the voltage, the lines and the original C₀ are held fixed. These two effects are far larger than the numerical error.

**Q.** There are other metal levels above and below.

**A.** Represent them by continuous floating planes 40 nm below the lines and 40 nm above the cap. They raise C₁ by 0.1% and leave the drop at 22.7 aF/µm. By symmetry each plane sits at half the voltage with no net charge, so the law applies. Planes tied to one of the combs become part of that conductor. The law still applies, but C₀ is then larger and the same gap saves a smaller share of it.

Two further corrections concern the materials. The first is the position of the charge at the metal surface. If the electrons stopped sharply there, the Thomas–Fermi model would let the field enter over about 0.055 nm. Adding this length at both lines lowers the layer estimate of the new capacitance by about 0.7%, and applying it to the whole metal surface lowers C₁ by somewhat less than 2%. But electrons spill out of a real surface. For a metal with copper's electron density and a smooth positive background, facing vacuum, a density-functional calculation in the local-density approximation puts the induced charge about 0.075 nm outside the edge of that background, which raises the capacitance instead. Neither model includes the insulator or a metal liner, so even the sign of this small correction stays open here. Real air, with k − 1 about 0.0006, raises C₁ by about 0.02%.

**Q.** Air breaks down at far lower fields than a solid. Does the gap survive?

**A.** The familiar low breakdown field of air belongs to wide gaps, where electrons gain energy and ionize molecules in repeated collisions. Here the free path of a gas molecule is about 67 nm at room temperature and atmospheric pressure, and longer at lower pressure. It exceeds the 12 nm gap, and 0.7 V gives an electron far less energy than ionization needs.

Tunnelling needs more care. The usual field-emission formula gives an exponent of about 1200 for a work function of 4.5 eV and the largest cell field in the air, about 0.55 MV/cm. That field is an average over a 0.5 nm cell, since the ideal field diverges at the sharp corners of the gap; a finer mesh shifts the average by about 0.01 MV/cm. The formula also assumes a triangular barrier, which at this field would be 4.5 V/(0.055 V/nm) = 82 nm long. The gap is shorter, so that exponent does not apply. Instead, for an electron at the Fermi level of the metal, the barrier in the gap is at least 4.5 − 0.7 = 3.8 eV high throughout, if image forces are neglected. Carriers already in the conduction band of the solid walls would see a lower barrier and are not covered here. With ħ²/(2m) = 0.0381 eV nm², the decay constant is √(3.8/0.0381) = 10 nm⁻¹, and the exponent is at least 2 × 10 × 12 = 240. Direct tunnelling through the air is negligible.

**Q.** And the solid that remains?

**A.** The largest field averaged over a 0.5 nm cell of the solid is about 0.75 MV/cm, against a rough strength of 4 MV/cm. A finer mesh shifts this average by about 0.01 MV/cm. This is not the true maximum, since the ideal field diverges at a sharp metal corner. Nor does the comparison cover slow wear-out or leakage along damaged gap walls, which this model does not contain.

**Q.** When would you refuse to use the law at all?

**A.** When the insulator is nonlinear, because then D is no longer a fixed ε times E and the subtraction fails. Charge trapped on the gap walls breaks the form with C = Q/V, since it puts charge on the conductors even at V = 0. If that trapped charge stays fixed, subtract two states with different V: it drops out, and the law holds for the changes of charge and field with voltage. The main computed values are listed in the numerical output.

Computed results

```
ROUND HOLE, radius 0.3 of cell side, k = 2.7
drop of C/eps0 from plate flux: 0.62108137
(k-1) x field integral:         0.62108137
relative difference: 6.4e-15
radius 0.05: drop / old-field estimate = 1.4542
small-hole limit 2k/(k+1) = 1.4595
COAX, radii 1, 2, 4, inner layer emptied, eps0 = 1
C old 12.237372, C new 6.614796
drop 5.622577, from fields 5.622577
rise of 1/C 0.069459, from fields at unit charge 0.069459
COMB, inputs
line width 20 nm, spacing 20 nm, height 40 nm
low-k 2.7, cap layer k 5.0, thickness 10 nm
air gap 12 nm x 40 nm, voltage 0.7 V
eps0 = 8.8542 aF/um, cell size 0.5 nm, margin 60 nm
COMB, results per spacing
C old 80.872 aF/um, C new 58.150 aF/um
drop 22.722 aF/um = 28.1 % of C old
integral of E_old.E_new over gap: 0.73969 V^2
drop from field integral: 22.722 aF/um
old field alone (lower bound): 17.172 aF/um
new field alone (upper bound): 30.200 aF/um
remainders: 5.550 (new eps), 7.478 (old eps) aF/um
mean Ex in gap: old 0.340, new 0.448 MV/cm
mean Ex in side walls, new: 0.202 MV/cm
plate estimate: fields 0.350, 0.468 MV/cm
plate estimate of drop: 24.143 aF/um (+6.3 %)
1 nm cells: drop 22.7297, integral over k 22.7297 aF/um
0.25 nm cells: C old 80.822, C new 58.104, drop 22.718 aF/um
margin 100 nm instead of 60 nm: C new +0.0043 %
LEFT OUT, change of C new
2 nm damaged skin, k 4.0: +3.35 %
gap 2 nm narrower: +4.12 %
floating metal levels at 40 nm: +0.11 %
drop with these levels: 22.721 aF/um
metal screening length 0.0552 nm: -0.73 %
real air, k-1 about 6e-04: +0.0183 %
LEFT OUT, breakdown and emission
gas free path 67 nm at 300 K, 1 atm
largest cell field in air 0.55 MV/cm
emission exponent 1185 at work function 4.5 eV
largest cell field in solid 0.75 MV/cm, rough strength 4 MV/cm
```
